Why donor diffusion from contacts hurts short thin-film transistors most

Donors that diffuse from the source and drain of an oxide thin-film transistor make a strip of channel beside each contact highly conductive. If each strip removes a length d from the resistive path, a transistor of mask length L carries, at small drain bias,

I/I₀ = L/(L − 2d),

where I₀ is the donor-free current at the same gate voltage. While the two donor tails stay separate, d does not depend on L. The fraction removed, 2d/L, is therefore largest in the shortest device. Deep below threshold d has a constant value d₀, and the threshold defined by a constant current moves by

ΔV_T = φ ln(1 − 2d₀/L),

with φ the subthreshold swing divided by ln 10.

The damage is not a loss of current: the current rises. What suffers is the off state, the threshold and the scaling of current with 1/L. The threshold formula is also mild while L stays well above 2d₀, being logarithmic. The severe loss of threshold in very short devices begins when the two tails merge, and there a fixed d no longer describes the channel.

**From donors to local charge**

Take a thin film with donors uniform through its thickness, a contact that holds the donor sheet density at N₀, and a constant diffusivity D. The diffusion equation is ∂N/∂t = D ∂²N/∂x². Try N = N₀f(z) with z = x/ℓ and ℓ = 2√(Dt). Since ∂z/∂t = −z/(2t) and D/ℓ² = 1/(4t),

−z f′/(2t) = f″/(4t), so f″ = −2z f′.

Hence f′ is proportional to exp(−z²). With f(0) = 1 and f(∞) = 0 this integrates to

N(x) = N₀ erfc(x/ℓ).

With contacts at x = 0 and x = L, the sum of two such tails is enough when L is several ℓ. The full solution adds images:

N/N₀ = Σₙ (−1)ⁿ {erfc[(nL + x)/ℓ] + erfc[((n + 1)L − x)/ℓ]}, n = 0, 1, 2, …

At x = 0 the second term of each n cancels the first term of n + 1, leaving erfc(0) = 1 as required. The same happens at x = L.

Now balance the charge. Let C be the gate capacitance per area, ψ the film potential, n the mobile electron sheet density and Cₜ a constant trap capacitance. The gate charge is matched by mobile and trapped electrons, less the positive donors:

C(V_G − V_FB − ψ) = qn + Cₜψ − qN.

Divide by C and define u = qn/C, v = qN/C and m = 1 + Cₜ/C:

u + mψ = V_G − V_FB + v.

For Boltzmann electrons u = uₙ exp(ψ/φₜ), with φₜ = kT/q and uₙ the value at ψ = 0. Thus ψ = φₜ ln(u/uₙ). Put φ = mφₜ and split the logarithm as ln(u/uₙ) = ln(u/φ) + ln(φ/uₙ). The constant part goes into the threshold V_T0 = V_FB + φ ln(φ/uₙ), and with V = V_G − V_T0,

u + φ ln(u/φ) = V + v(x).

So v is the amount by which the donors lower the local threshold. Far below threshold the logarithm dominates and u ≈ φ exp[(V + v)/φ]. Far above it u ≈ V + v, apart from a logarithmic correction. The donor-free charge u₀ solves the same equation with v = 0.

**Why a length is removed**

Let V_c be the electron quasi-Fermi voltage, rising from 0 at the source to V_D at the drain. The current through every slice of width W is the same:

I = μCW u dV_c/dx.

For V_D small compared with φ, u keeps its equilibrium value. Dividing by u and integrating gives

I = μCW V_D / ∫₀ᴸ dx/u.

The slices are resistors in series. Without donors the integral is L/u₀, so

I/I₀ = L/L_eff, L_eff = ∫₀ᴸ (u₀/u) dx = L − ∫₀ᴸ (1 − u₀/u) dx.

The last integrand is near 1 in a heavily doped slice, which has almost no resistance, and near 0 in an undoped one. If the tails are separate, each point feels at most one contact, and each contact contributes

d(V) = ∫₀^∞ (1 − u₀/u) dx, with v(x) = v₀ erfc(x/ℓ) and v₀ = qN₀/C.

This gives L_eff = L − 2d. The integral knows nothing of the other contact, which is why d is independent of L. The relative excess current is

I/I₀ − 1 = 2d/(L − 2d).

For long channels it tends to 2d/L. For short ones it grows faster, because the removed length is compared with what remains. A small variation δd in both strips changes the current by the fraction 2δd/(L − 2d), so short devices also become less uniform.

**Where the edge lies**

Below threshold u₀/u = exp(−v/φ), and

d₀ = ∫₀^∞ [1 − exp(−v/φ)] dx.

The slices next to the contact are not below threshold, but u₀/u is negligible there in either description. Put w = v/φ and integrate by parts. The boundary terms vanish, and since w falls from v₀/φ to 0 as x increases,

d₀ = ∫₀^(v₀/φ) x(w) exp(−w) dw.

Thus d₀ is an average of the positions at which v is of order φ. Let v(x₁) = φ and let s = −v/v′ at x₁ be the local decay length. Treating the tail there as exponential gives x(w) ≈ x₁ − s ln w. For v₀ ≫ φ the upper limit may be taken to infinity. Since ∫₀^∞ exp(−w) dw = 1 and ∫₀^∞ ln w exp(−w) dw = −γ, with γ ≈ 0.577,

d₀ ≈ x₁ + γs.

The electrical edge is where the donors shift the threshold by about φ. The donor density there may be far below its value at the contact.

Above threshold the edge moves. With u₀ ≈ V and u ≈ V + v the integrand becomes v/(V + v), which is one half where v = V. A stronger gate fills the undoped channel with electrons, so a slice needs more donors to stand out, and d shrinks.

The far limit V ≫ v₀ shows when averaging the donors is justified. There d ≈ (1/V)∫₀^∞ v dx = v₀ℓ/(√π V), because ∫₀^∞ erfc(x/ℓ) dx = ℓ/√π. To first order in d/L,

I ∝ V/(1 − 2d/L) ≈ V + 2v₀ℓ/(√π L).

The added term is the channel average of v: in this limit the threshold moves by the mean donor charge over C. At ordinary gate voltages that estimate fails, since the least doped slices control a series path. In the transistor below, v₀ is 93 V and even V = v₀ would bring the oxide close to breakdown, so the limit is of practical use only for much weaker doping.

**A worked transistor**

The parameters are rough values typical of amorphous In-Ga-Zn-O: a 40 nm film on 100 nm of SiO₂, μ = 10 cm²/Vs, a swing of 0.2 V/decade, V_T0 = 0.5 V, and 5×10¹⁸ cm⁻³ donors at the contacts. The anneal lasts one hour with D = 10⁻¹³ cm²/s, a chosen round value. Then

ℓ = 2√(10⁻¹³ × 3600) cm = 0.3795 µm,
φ = 0.2/2.303 = 0.0869 V,
v₀ = 92.8 V.

The edge condition erfc(x₁/ℓ) = φ/v₀ = 9.36×10⁻⁴ gives x₁ = 0.888 µm and s = 0.075 µm. Hence

d₀ ≈ 0.888 + 0.577 × 0.075 = 0.931 µm.

The full integral gives 0.927 µm. At the edge the donor density is about a thousandth of its contact value. At V_G = 0 the complete charge law gives d = 0.926 µm. At V_G = 10 V, where V = 9.5 V, it gives 0.418 µm; the condition v = V puts the edge near 0.44 µm.

For L = 3 µm the current gains are

V_G = 0: 3/(3 − 1.852) = 2.61,
V_G = 10 V: 3/(3 − 0.835) = 1.39.

For L = 20 µm they are 1.10 and 1.04. The anneal, film and bias are the same; only the mask length differs. Full two-contact channels of 3, 5 and 20 µm were tested against L − 2d at both gate voltages, with d taken from a single contact, and agreed within 0.2%.

With W = 10 µm and V_D = 10 mV, the 3 µm device leaks 8.2 pA at V_G = 0 instead of 3.2 pA. Its leakage grows more than its on-current, so its on/off ratio between these gate voltages falls by 2.61/1.39 ≈ 1.9.

**What happens to the threshold**

Define the threshold as the gate voltage at which I = I_ref W/L, with L the mask length. Inserting the current formula gives

u₀(V) L/L_eff = u_ref, u_ref = I_ref/(μCV_D).

For I_ref = 10 pA and V_D = 10 mV, u_ref = 2.9 mV, about 3% of φ. The exponential law therefore applies, and taking logarithms,

V = φ ln(u_ref/φ) + φ ln(L_eff/L).

The first term is common to all lengths. The second is the shift, and L_eff = L − 2d₀ turns it into the formula stated at the start. At 3 µm,

ΔV_T = 0.0869 × ln(1 − 1.853/3) = −0.084 V,

against −0.085 V found numerically from the full charge law. At 20 µm both values round to −0.01 V. The mean donor charge would have predicted −13 V at 3 µm.

A required limit δ on the size of this shift gives L ≥ 2d₀/[1 − exp(−δ/φ)], provided the tails are separate and the threshold is read below turn-on. For δ = 20 mV this example needs L of about 9 µm.

A threshold extrapolated from the linear part of the transfer curve responds differently. If d were independent of gate voltage, the whole curve would be multiplied by one constant, and its tangent would meet the voltage axis at the same point. Here d falls with V. Write the slope as d′ = dd/dV and let a = u₀/(du₀/dV). The tangent intercept V_ext obeys

1/(V − V_ext) = d ln I/dV = 1/a − 2|d′|/(L − 2d).

Without donors V − V_ext = a. Inverting and subtracting gives the shift

ΔV_ext = −2a²|d′|/(L − 2d − 2a|d′|).

Differentiating the charge law gives a = u₀ + φ. At V_G = 10 V, u₀ ≈ 9.10 V, so a ≈ 9.18 V. The computed shift of −0.121 V at 20 µm then implies |d′| ≈ 0.0136 µm/V. With this value the formula gives at 3 µm

ΔV_ext = −2.29/(3 − 0.835 − 0.249) = −1.2 V,

as the direct calculation also does. This is 14 times the constant-current shift in the same device. A quoted threshold loss thus needs its extraction method, and for a tangent also its gate voltage.

**When the tails merge**

At L = 2 µm and V_G = 0 the two strips would leave 0.148 µm. The full integral gives 0.159 µm, so the fixed-length formula is beginning to fail. Below threshold two overlapping tails multiply their factors, a = exp(−v₁/φ) and b = exp(−v₂/φ) (this a is unrelated to the voltage above), and

ab = 1 − (1 − a) − (1 − b) + (1 − a)(1 − b).

The last term is the part that the formula subtracts twice. The formula also subtracts the portion of each tail beyond the opposite contact. Both errors make it underestimate L_eff.

At L = 1.5 µm, 2d/L would be 1.23, which has no meaning as a channel fraction. No undoped slice is left, and the least doped one, at mid-channel, dominates the resistance. Near it v ≈ v_mid + v″(x − L/2)²/2, and the Gaussian integral gives

L_eff ≈ exp(−v_mid/φ) √(2πφ/v″),
ΔV_T ≈ −v_mid + φ ln[√(2πφ/v″)/L].

With v_mid = 0.963 V and v″ = 115.7 V/µm², the resistive region is 0.069 µm wide, and

ΔV_T ≈ −0.963 + 0.0869 × ln(0.0687/1.5) = −1.23 V.

The numerical extraction, which like the formula ignores lateral smoothing of the potential, also gives −1.23 V. The threshold falls from 0.21 V without donors to −1.03 V, and the transistor conducts at zero gate voltage: 55 nA instead of 6.3 pA, a factor of about 8700. The subthreshold formula would give exp(1.23/0.0869), more than a million. The actual factor is smaller because at V_G = 0 the mid-channel already has V + v_mid = −0.5 + 0.963 = +0.46 V and is above threshold.

The steepness of the collapse follows from v_mid ≈ 2v₀ erfc(L/2ℓ), whose derivative is

dv_mid/dL = −[2v₀/(√π ℓ)] exp[−(L/2ℓ)²] ≈ −5.6 V/µm at 1.5 µm.

A length error of 10 nm then moves the threshold by roughly 0.06 V.

**Larger drain bias**

Let the traps follow the same quasi-Fermi level as the mobile electrons. With a quasi-Fermi voltage V_c in the channel, the trapped charge is then Cₜ(ψ − V_c), and ψ − V_c = φₜ ln(u/uₙ). The charge balance becomes u + m(ψ − V_c) = V_G − V_FB + v − V_c, so V in the charge law is replaced by V − V_c. Below threshold this multiplies u by exp(−V_c/φ), so position and voltage separate:

I ∫₀ᴸ exp(−v/φ) dx = μCWφ exp(V/φ) ∫₀^(V_D) exp(−V_c/φ) dV_c.

The voltage integral, φ[1 − exp(−V_D/φ)], is the same with and without donors and cancels in the gain. At L = 3 µm, V_G = 0 and V_D = 0.1 V, a slice-by-slice solution with the full charge law gives a gain of 2.61, as at small bias. For V_D = 10 mV the same factor lowers the subthreshold currents quoted above by about 6%, equally in both devices.

Above threshold the separation fails. At V_G = V_D = 10 V the gain for 3 µm is 1.58 instead of 1.39. This direction is expected: the overdrive falls towards the drain, and d is larger at smaller overdrive.

**Beside a real oxide transistor**

Hydrogen and oxygen deficiency can both supply donors in such films. The diffusivity depends strongly on species, temperature and film, so the chosen D is only illustrative. At fixed v₀/φ, d₀ is proportional to √(Dt): doubling D raises it from 0.93 to 1.31 µm and the 3 µm gain at V_G = 0 from 2.6 to about 8. Real contacts may also be exhaustible sources, or pass donors through a reaction at the interface, so the constant-source profile is itself an assumption. Contact resistance, taken roughly as 10 Ω cm for both contacts together, acts like 0.31 µm of added channel at V_G = 10 V. It lowers the 3 µm on-current from 1.39 to 1.21 times that of a donor-free device with ideal contacts, and can thus hide much of the encroachment.

The other neglected effects are smaller for d at V_G = 0. Lateral smoothing of the potential, counting only the field along the film, raises it from 0.926 to 0.962 µm. Smoothing matters more once the tails merge, because its length below threshold, 0.10 µm/√m ≈ 0.055 µm, is comparable with the 0.069 µm resistive region: it lowers L_eff at 2 µm from 0.159 to about 0.11 µm, and deepens the threshold shift at 1.5 µm from −1.23 to about −1.5 V. Fringing fields outside the film add to this. Through the gate oxide they raise d to about 0.97 µm. Including the medium behind the film raises it to roughly 1.0 µm for air and 1.1 µm for thick SiO₂, and deepens the shift at 1.5 µm to roughly −1.6 and −1.7 V. This back-side field is long-ranged, so with it d is no longer strictly independent of L. A mobility rising as u^0.3 gives 0.945 µm, though at V_G = 10 V it changes d from 0.418 to 0.468 µm. Use at 358 K, with V and m held fixed, gives 0.912 µm. The potential drop across the film is 7.8% of v, or about 0.08 V at the middle of the 1.5 µm channel. Its effect on the threshold there depends on where the traps are: the shift deepens by about 0.2 V if they sit at the gate interface. If they are spread through the film, the change depends on ψ at threshold: about 0.1 V deeper for ψ near 0, almost nil near 0.5 V, and about 0.06 V shallower near 1 V. Beside the contacts the drop would reach several volts, so full depletion fails there; below threshold those slices add almost no resistance anyway. Electron degeneracy costs no more than about 24 mV at V_G = 10 V, little beside the 9.5 V overdrive, and the oxide field is then 1 MV/cm. The remaining lengths and currents are in the numerical output.

Table of computed values

```
film 40 nm, oxide 100 nm, W 10 um, T 300 K
permittivity film 10.0, oxide 3.9; VT0 0.50 V
mobility 10 cm2/Vs, swing 0.20 V/dec, VD 10 mV
contact donors 5.0e+18 cm^-3, D 1.0e-13 cm2/s, t 3600 s
threshold current 1.0e-11 A x W/L, u_ref 2.90 mV
C 34.53 nF/cm2, phi 86.86 mV, m 3.360
v0 92.80 V, phi/v0 9.360e-04, ell 0.3795 um
edge x1 0.8879 um, decay s 0.0751 um
d subthreshold: integral 0.9266, x1+gamma*s 0.9313 um
d at VG=0: 0.9259 um; d at VG=10 V: 0.4176 um
donor-free constant-current threshold 0.207 V
L um | 2d/L VG=0 | 2d/L VG=10 | gain VG=0 | gain VG=10
  1.5    1.2346    0.5568        8672    2.2502
  2.0    0.9259    0.4176       12.62    1.7170
  3.0    0.6173    0.2784       2.613    1.3858
  5.0    0.3704    0.1670       1.588    1.2005
 10.0    0.1852    0.0835       1.227    1.0911
 20.0    0.0926    0.0418       1.102    1.0436
L um | I(VG=0) A: no donors, donors | I(VG=10) A: no donors, donors
  1.5 6.303e-12 5.466e-08 2.094e-07 4.712e-07
  2.0 4.727e-12 5.966e-11 1.570e-07 2.697e-07
  3.0 3.152e-12 8.235e-12 1.047e-07 1.451e-07
  5.0 1.891e-12 3.003e-12 6.282e-08 7.542e-08
 10.0 9.455e-13 1.160e-12 3.141e-08 3.427e-08
 20.0 4.727e-13 5.210e-13 1.570e-08 1.639e-08
L um | VT const-current V | shift V | log law V | extrapolated shift V | mean v V
  1.5  -1.0263  -1.2337     none  -5.3750   26.489
  2.0  -0.0155  -0.2230  -0.2269  -2.4990   19.867
  3.0   0.1226  -0.0849  -0.0835  -1.1945   13.245
  5.0   0.1664  -0.0411  -0.0402  -0.5844    7.947
 10.0   0.1893  -0.0182  -0.0178  -0.2567    3.973
 20.0   0.1988  -0.0087  -0.0084  -0.1210    1.987
L=2 um, VG=0: L_eff 0.1585, L-2d 0.1482 um
L=1.5 um: v_mid 0.9630 V, curvature 115.65 V/um2
L=1.5 um: saddle width 0.0687 um, saddle shift -1.2308 V
L=3 um, VG=0, VD=0.1 V: gain 2.6139
Neglected effects:
L=3 um, VG=10 V, VD=10 V: gain 1.5800
lateral length 101.3 nm; d at VG=0 becomes 0.9617 um
mobility ~ u^0.3: d 0.9451 (VG=0), 0.4684 um (VG=10)
contacts 10 ohm cm: add 0.3141 um; L=3 gain VG=10 1.2102
at 358 K, same V and m: d at VG=0 0.9120 um
bending across film / v: 7.80 %
mass 0.34 m_e: Nc 4.97e+18, surface density 1.35e+19 cm^-3
degeneracy cost 23.8 mV; oxide field 1.00 MV/cm
```
